## Appendix. Wigner's criterion for simply reducible groups and the point group of NH₃

### Problem

Let $G$ be a finite group of order $g$ with identity $e$. For $R\in G$, let $\zeta(R)$ be the number of solutions $X\in G$ of $X^2=R$, and let $v(R)$ be the order of the centraliser of $R$, the subgroup of elements that commute with $R$. The group is *ambivalent* if every element is conjugate to its inverse. It is *simply reducible* if it is ambivalent and the Kronecker product of any two irreducible representations contains each irreducible representation at most once. Representations are taken to be complex and unitary. All quantities below are pure numbers, with unit one.

Take NH₃ as a pyramid of symmetry $C_{3v}$, a group of order $g=6$. It is generated by the rotation $a$ through $2\pi/3$ about the threefold axis and a reflection $b$ in a plane containing that axis, with

$$a^3=b^2=e,\qquad bab^{-1}=a^{-1}.$$

Its elements are the rotations $a^k$ and the reflections $a^kb$, with $k=0,1,2$. Its characters are:

| | $e$ | $2C_3$ | $3\sigma_v$ |
|---|---|---|---|
| $A_1$ | 1 | 1 | 1 |
| $A_2$ | 1 | 1 | −1 |
| $E$ | 2 | −1 | 0 |

**(a)** Prove Wigner's criterion: for every finite group

$$\sum_R\zeta(R)^3\le\sum_R v(R)^2, \tag{1}$$

with equality if and only if the group is simply reducible.

**(b)** Evaluate both sides for $C_{3v}$ from the multiplication rules.

**(c)** Confirm the result by reducing the Kronecker products.

**(d)** Apply the criterion to the double group of $C_{3v}$, of order 12. In it the rotation through $2\pi$ is an element $\bar e\ne e$, and the relations are $a^3=b^2=\bar e$, $\bar e^2=e$ and $bab^{-1}=a^{-1}$.

### Solution

#### (a) Derivation of the criterion

Let $D_i$ be the irreducible representations and $\chi_i$ their characters, with $i=1$ denoting the identity representation. Define

$$N_{ijk}=\frac1g\sum_R\chi_i(R)\chi_j(R)\chi_k(R). \tag{2}$$

By character orthogonality, $N_{ijk}$ is the dimension of the subspace of invariant vectors in $D_i\otimes D_j\otimes D_k$. It is also the multiplicity of $D_k^*$ in $D_i\otimes D_j$. It is therefore a non-negative integer, symmetric in its indexes, and the products are multiplicity free when all $N_{ijk}\le1$.

**The left side.** The Frobenius–Schur indicator of $D_i$ is

$$c_i=\frac1g\sum_X\chi_i(X^2). \tag{3}$$

By the Frobenius–Schur theorem, $c_i=0$ if $\chi_i$ is not real. If $\chi_i$ is real, then $c_i=\pm1$, and there is an antiunitary operator $J_i$ that commutes with all $D_i(R)$ and satisfies $J_i^2=c_i$.

Conjugation by $S$ maps the square roots of $R$ one to one onto those of $SRS^{-1}$. Hence $\zeta$ is a class function and can be expanded in characters. Its coefficients are

$$\frac1g\sum_R\zeta(R)\chi_i(R)^*=\frac1g\sum_X\chi_i(X^2)^*=c_i,$$

so that $\zeta(R)=\sum_i c_i\chi_i(R)$. Cubing, summing over $R$ and using (2) gives

$$\sum_R\zeta(R)^3=g\sum_{ijk}c_ic_jc_k\,N_{ijk}. \tag{4}$$

**The right side.** Since $N_{ijk}$ is real, its square is the product of (2) with its complex conjugate. The sum over the three indexes then factorises:

$$\sum_{ijk}N_{ijk}^2=\frac1{g^2}\sum_{R,S}\Big[\sum_i\chi_i(R)\chi_i(S)^*\Big]^3.$$

By column orthogonality of the character table, the bracket equals $v(R)$ if $S$ is conjugate to $R$ and vanishes otherwise. The class of $R$ has $g/v(R)$ elements, so the sum over $S$ gives $g\,v(R)^2$. Thus

$$\sum_R v(R)^2=g\sum_{ijk}N_{ijk}^2. \tag{5}$$

**The inequality.** Subtracting (4) from (5),

$$\Delta\equiv\sum_R v(R)^2-\sum_R\zeta(R)^3=g\sum_{ijk}N_{ijk}\left(N_{ijk}-c_ic_jc_k\right). \tag{6}$$

A term with $N_{ijk}=0$ vanishes. A term with $N_{ijk}\ge1$ is non-negative because $c_ic_jc_k\le1$. This proves (1), and it shows that $\Delta=0$ is equivalent to

$$N_{ijk}=c_ic_jc_k=1\quad\text{whenever }N_{ijk}\ne0. \tag{7}$$

To interpret (7), note that $\chi_i(R^{-1})=\chi_i(R)^*$ and that the irreducible characters distinguish the classes. A group is therefore ambivalent if and only if all its characters are real.

**Equality implies simple reducibility.** If (7) holds, no multiplicity exceeds 1. Choose $D_j=D_i^*$ and $k=1$, for which $N_{ij1}=1$ by orthogonality. Then (7) requires $c_i\ne0$ for every $i$. All characters are real, and the group is ambivalent.

**Simple reducibility implies equality.** In an ambivalent group every $D_i$ has an operator $J_i$. The product $J=J_i\otimes J_j\otimes J_k$ is antiunitary, commutes with the group action and satisfies $J^2=c_ic_jc_k$. If the products are multiplicity free and $N_{ijk}\ne0$, the invariant subspace is spanned by a single unit vector $u$. The vector $Ju$ is also invariant and normalised, so $Ju=\lambda u$ with $|\lambda|=1$. Antilinearity gives

$$J^2u=\lambda^*Ju=|\lambda|^2u=u.$$

Hence $c_ic_jc_k=1$, and (7) holds. This completes the proof.

#### (b) Counting in $C_{3v}$

The relation $bab^{-1}=a^{-1}$ gives $ba^k=a^{-k}b$, from which three rules follow:

1. The squares of the elements are $(a^k)^2=a^{2k}$ and $(a^kb)^2=b^2$.
2. The element $a^k$ commutes with all powers of $a$, and it commutes with $a^lb$ if and only if $a^{2k}=e$.
3. The elements $a^kb$ and $a^lb$ commute if and only if $a^{2(k-l)}=e$.

In $C_{3v}$ the square roots of $e$ are $e$ itself and the three reflections. Each threefold rotation is the square of the other, and no reflection is a square. The centraliser of a threefold rotation is $\{e,a,a^2\}$, and that of a reflection consists of $e$ and the reflection itself.

| Class | Elements | $\zeta$ | $v$ |
|---|---|---|---|
| $e$ | 1 | 4 | 6 |
| $C_3$ | 2 | 1 | 3 |
| $\sigma_v$ | 3 | 0 | 2 |

Weighting each class by its number of elements,

$$\sum_R\zeta(R)^3=64+2+0=66,$$

$$\sum_R v(R)^2=36+18+12=66.$$

The two sides are equal, so **the point group $C_{3v}$ of NH₃ is simply reducible**.

#### (c) Check by Kronecker products

All characters in the table are real, so the group is ambivalent. Equation (3) becomes $c_i=[4\chi_i(e)+2\chi_i(C_3)]/6$, which equals 1 for each of $A_1$, $A_2$ and $E$.

Multiplication by $A_1$ leaves a representation unchanged. The characters of $A_2\otimes A_2$, $A_2\otimes E$ and $E\otimes E$ are $(1,1,1)$, $(2,-1,0)$ and $(4,1,0)$, so that

$$A_2\otimes A_2=A_1,\qquad A_2\otimes E=E,\qquad E\otimes E=A_1\oplus A_2\oplus E.$$

Every nonzero $N_{ijk}$ thus equals 1. The triples $(A_1,A_1,A_1)$ and $(E,E,E)$ occur in one ordering each, while $(A_1,A_2,A_2)$, $(A_1,E,E)$ and $(A_2,E,E)$ occur in three each. There are 11 ordered triples in all. Equations (4) and (5) both give $6\times 11=66$, in agreement with (b).

#### (d) The double group

The elements are $a^k$ and $a^kb$ with $k=0,\dots,5$, and the three rules of (b) still apply. Now the six elements $a^kb$ square to $\bar e=a^3$, and the powers of $a$ square to $e$, $a^2$ and $a^4$, twice each. The condition $a^{2k}=e$ holds for $k=0$ and $k=3$.

| Elements | Number | $\zeta$ | $v$ |
|---|---|---|---|
| $e$ | 1 | 2 | 12 |
| $\bar e$ | 1 | 6 | 12 |
| $a^2,a^4$ | 2 | 2 | 6 |
| $a,a^5$ | 2 | 0 | 6 |
| $a^kb$ | 6 | 0 | 4 |

The sums are

$$\sum_R\zeta(R)^3=240,\qquad\sum_R v(R)^2=528,\qquad\Delta=288.$$

Since $\Delta>0$, **the double group is not simply reducible**. The multiplication rules identify a condition that fails. The conjugates of $b$ are the elements $a^{2k}b$, whereas $b^{-1}=a^3b$ contains an odd power of $a$. Thus $b$ is not conjugate to its inverse, and the double group is not ambivalent.